# Lifetime crossover of interstitial iron and iron-boron pairs in silicon: verification in Python

```python
# RESULT UNDER TEST: the SRH lifetime curves of p-type silicon with the same
# iron density N, first as iron-boron pairs and then as interstitial iron,
# cross at one excess density that does not depend on N:
#   dn_c = [tp_b(n0+n1_b)+tn_b(p0+p1_b)-tp_i(n0+n1_i)-tn_i(p0+p1_i)]
#          / [tp_i+tn_i-tp_b-tn_b]
# tn=1/(N vn sigma_n), tp=1/(N vp sigma_p); b = pair, i = interstitial;
# n0,p0 = equilibrium densities; n1,p1 = densities with the Fermi level at
# the trap. Lengths in cm, energies in eV, times in s.
# Independent road: occupations and charge neutrality solved numerically,
# with emission rates obtained from equilibrium Fermi occupations.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

GAP = 1.12                       # rough silicon gap
MASS_DOS = (1.09, 1.15)          # rough density-of-states masses (n, p)
MASS_SPEED = (0.28, 0.41)        # rough thermal-speed masses (n, p)
# defect = (level above valence band, sigma_n, sigma_p), rounded published set
IRON = (0.38, 5e-14, 7e-17)
PAIR = (GAP - 0.23, 3e-14, 2e-15)


def host(T):
    kT = sc.k * T / sc.e
    dos = [2 * (2 * np.pi * m * sc.m_e * sc.k * T / sc.h**2)**1.5 * 1e-6
           for m in MASS_DOS]
    speed = [100 * np.sqrt(8 * sc.k * T / (np.pi * m * sc.m_e))
             for m in MASS_SPEED]
    return kT, dos[0], dos[1], speed[0], speed[1]


def srh_terms(defect, T):
    kT, Nc, Nv, vn, vp = host(T)
    level, sn, sp = defect
    return (1 / (vn * sn), 1 / (vp * sp),
            Nc * np.exp(-(GAP - level) / kT), Nv * np.exp(-level / kT))


def electrons_dark(p0, T):
    kT, Nc, Nv, _, _ = host(T)
    return Nc * Nv * np.exp(-GAP / kT) / p0


def tau_formula(dn, defect, N, p0, T=300.0):
    tn, tp, n1, p1 = srh_terms(defect, T)
    n0 = electrons_dark(p0, T)
    return (tp * (n0 + n1 + dn) + tn * (p0 + p1 + dn)) / (N * (n0 + p0 + dn))


def crossover_formula(p0, T=300.0, iron=IRON, pair=PAIR):
    tni, tpi, n1i, p1i = srh_terms(iron, T)
    tnb, tpb, n1b, p1b = srh_terms(pair, T)
    n0 = electrons_dark(p0, T)
    top = (tpb * (n0 + n1b) + tnb * (p0 + p1b)
           - tpi * (n0 + n1i) - tni * (p0 + p1i))
    return top / (tpi + tni - tpb - tnb)


def steady_state(dn, N_iron, N_pair, p0, T=300.0):
    """Lifetime dn/U and excess hole density from the rate equations."""
    kT, Nc, Nv, vn, vp = host(T)
    fermi = kT * np.log(Nv / p0)
    n0 = Nc * np.exp(-(GAP - fermi) / kT)
    n = n0 + dn
    centres = []
    for (level, sn, sp), N in ((IRON, N_iron), (PAIR, N_pair)):
        f0 = 1 / (1 + np.exp((level - fermi) / kT))
        cn, cp = vn * sn, vp * sp
        centres.append((N, f0, cn, cp, cn * n0 * (1 - f0) / f0,
                        cp * p0 * f0 / (1 - f0)))

    def occupation(c, p):
        _, _, cn, cp, en, ep = c
        return (cn * n + ep) / (cn * n + en + cp * p + ep)

    def charge(dp):
        return dp - dn - sum(c[0] * (occupation(c, p0 + dp) - c[1])
                             for c in centres)
    span = 2 * (N_iron + N_pair)
    dp = brentq(charge, dn - span, dn + span)
    U = 0.0
    for c in centres:
        f = occupation(c, p0 + dp)
        U += c[0] * (c[2] * n * (1 - f) - c[4] * f)
    return dn / U, dp


def crossover_numeric(p0, N, T=300.0):
    def gap_log(x):
        dn = 10**x
        return np.log(steady_state(dn, N, 0, p0, T)[0]
                      / steady_state(dn, 0, N, p0, T)[0])
    return 10**brentq(gap_log, 12.5, 16.5, xtol=1e-12)


T, p0, N = 300.0, 1e16, 1e12
DILUTE = 1e6                     # trap density small enough for dp = dn
kT, Nc, Nv, vn, vp = host(T)
dnc = crossover_formula(p0)

# SRH lifetime formula against the rate equations, both defects
for dn in (1e10, 1e12, 1e14, 1e16):
    for defect, mix in ((IRON, (DILUTE, 0)), (PAIR, (0, DILUTE))):
        ref = steady_state(dn, *mix, p0)[0]
        assert abs(tau_formula(dn, defect, DILUTE, p0) / ref - 1) < 1e-6

# low- and high-injection limits; 1e20 is only a mathematical limit here
n0 = electrons_dark(p0, T)
limits = {}
for name, defect, mix in (("i", IRON, (DILUTE, 0)), ("b", PAIR, (0, DILUTE))):
    tn, tp, n1, p1 = srh_terms(defect, T)
    low = (tp * (n0 + n1) + tn * (p0 + p1)) / (n0 + p0)
    high = tn + tp
    assert abs(steady_state(1e8, *mix, p0)[0] * DILUTE / low - 1) < 1e-4
    assert abs(steady_state(1e20, *mix, p0)[0] * DILUTE / high - 1) < 1e-3
    limits[name] = (low / N, high / N)

# crossover formula against root search, for several dopings and temperatures
for doping, temp in ((1e15, 300.), (1e16, 300.), (1e17, 300.), (1e16, 330.)):
    ref = crossover_numeric(doping, DILUTE, temp)
    assert abs(crossover_formula(doping, temp) / ref - 1) < 1e-5

# exactly one crossing; dissociation shortens the lifetime below it
grid = np.logspace(9, 18, 181)
sign = np.array([np.sign(steady_state(d, DILUTE, 0, p0)[0]
                         - steady_state(d, 0, DILUTE, p0)[0]) for d in grid])
assert np.count_nonzero(np.diff(sign)) == 1 and sign[0] < 0 < sign[-1]

# curves of partly dissociated samples share the crossing, and only there
fractions = (0.0, 0.3, 0.8, 1.0)


def spread(dn):
    t = [steady_state(dn, x * DILUTE, (1 - x) * DILUTE, p0)[0]
         for x in fractions]
    return max(t) / min(t) - 1


assert spread(dnc) < 1e-5 and spread(1e13) > 1 and spread(1e15) > 0.5


# iron density from two lifetimes, including trapping and a background
def calibration(dn):
    return 1 / (1 / tau_formula(dn, IRON, 1.0, p0)
                - 1 / tau_formula(dn, PAIR, 1.0, p0))


background = 100e-6
for dn in (1e13, 1e15):
    after = 1 / (1 / steady_state(dn, N, 0, p0)[0] + 1 / background)
    before = 1 / (1 / steady_state(dn, 0, N, p0)[0] + 1 / background)
    assert abs(calibration(dn) * (1 / after - 1 / before) / N - 1) < 2e-3
assert calibration(0.99 * dnc) > 0 > calibration(1.01 * dnc)


def amplification(dn):
    ti, tb = (tau_formula(dn, d, N, p0) for d in (IRON, PAIR))
    return np.hypot(ti, tb) / abs(tb - ti)


rng = np.random.default_rng(1)
for dn in (1e13, 1e14):
    ti, tb = (tau_formula(dn, d, N, p0) for d in (IRON, PAIR))
    noise = 1 + 0.01 * rng.standard_normal((2, 200000))
    found = calibration(dn) * (1 / (ti * noise[0]) - 1 / (tb * noise[1]))
    assert abs(found.std() / N / (0.01 * amplification(dn)) - 1) < 0.02

# contributions to the crossover and its leading estimate
tni, tpi, n1i, p1i = srh_terms(IRON, T)
tnb, tpb, n1b, p1b = srh_terms(PAIR, T)
den = tpi + tni - tpb - tnb
part_emission = tpb * n1b / den
part_doping = (tnb - tni) * p0 / den
part_iron = -tni * p1i / den
estimate = IRON[2] / PAIR[2] * n1b
assert abs((part_emission + part_doping + part_iron)
           / crossover_numeric(p0, DILUTE) - 1) < 1e-4
assert abs(estimate / crossover_numeric(p0, DILUTE) - 1) < 0.15

# re-pairing: capture of Fe+ by B- (rough diffusion data, permittivity 11.7)
diffusion = 1e-3 * np.exp(-0.66 / kT)
radius = sc.e / (4 * np.pi * 11.7 * sc.epsilon_0 * kT) * 100
contact = 2.4e-8                 # rough neighbour distance
integral = quad(lambda r: np.exp(-radius / r) / r**2, contact, 1e-6)[0]
integral += quad(lambda u: np.exp(-radius * u), 0, 1e6)[0]
rate_quad = 4 * np.pi * diffusion / integral
pair_time = 11.7 * sc.epsilon_0 / 100 * kT / (sc.e * diffusion * p0)
assert abs(rate_quad * p0 * pair_time - 1) < 1e-3

# sizes of neglected effects
shift = crossover_numeric(p0, N) / dnc - 1
trapped = steady_state(dnc, N, 0, p0)[1] / dnc - 1
p1_donor = Nv * np.exp(-0.10 / kT)     # rough donor level of the pair
positive = p0 / (p0 + p1_donor)
intrinsic = 1 / (5e-15 * (p0 + dnc) + 1e-30 * (p0 + dnc)**2)  # rough rates
tau_c = tau_formula(dnc, IRON, N, p0)
assert abs(shift) < 0.01 and trapped < 0.02 and positive < 0.05
assert intrinsic > 50 * tau_c

print(f"temperature {T:.0f} K, kT {kT:.5f} eV, gap {GAP:.2f} eV")
print(f"hole density p0 {p0:.1e}, iron density N {N:.1e} cm^-3")
print(f"Fe_i: Ev+{IRON[0]:.2f} eV, sigma_n {IRON[1]:.0e}, "
      f"sigma_p {IRON[2]:.0e} cm2")
print(f"FeB: Ec-{GAP-PAIR[0]:.2f} eV, sigma_n {PAIR[1]:.0e}, "
      f"sigma_p {PAIR[2]:.0e} cm2")
print("masses/m_e (n, p): density of states", MASS_DOS, "speed", MASS_SPEED)
print(f"Nc {Nc:.3e}, Nv {Nv:.3e} cm^-3")
print(f"thermal speeds: vn {vn:.3e}, vp {vp:.3e} cm/s")
print(f"dark electron density n0 {n0:.2e} cm^-3")
print(f"Fe_i: n1 {n1i:.2e}, p1 {p1i:.3e} cm^-3")
print(f"FeB: n1 {n1b:.3e}, p1 {p1b:.2e} cm^-3")
print(f"Fe_i: tau_n {tni/N*1e6:.3f}, tau_p {tpi/N*1e6:.1f} us")
print(f"FeB: tau_n {tnb/N*1e6:.3f}, tau_p {tpb/N*1e6:.2f} us")
for key, label in (("b", "FeB"), ("i", "Fe_i")):
    print(f"{label} lifetime limits: low injection {limits[key][0]*1e6:.3f}, "
          f"high {limits[key][1]*1e6:.1f} us")
print("excess density (cm^-3), lifetime before (FeB), after (Fe_i) (us)")
for dn in (1e12, 1e13, 3e13, 1e14, dnc, 3e14, 1e15, 1e16):
    print(f"  {dn:.3e}  {tau_formula(dn, PAIR, N, p0)*1e6:8.3f}"
          f"  {tau_formula(dn, IRON, N, p0)*1e6:8.3f}")
print(f"crossover, formula {dnc:.4e} cm^-3")
print(f"crossover, rate equations, dilute "
      f"{crossover_numeric(p0, DILUTE):.4e} cm^-3")
print(f"lifetime at crossover {tau_c*1e6:.2f} us")
print(f"part from electron emission of FeB {part_emission:.3e} cm^-3")
print(f"part proportional to doping {part_doping:.3e} cm^-3")
print(f"part from hole emission of Fe_i {part_iron:.2e} cm^-3")
print(f"leading estimate (sigma_p ratio)*n1 {estimate:.3e} cm^-3")
for doping in (1e15, 1e17):
    print(f"crossover at p0 {doping:.0e}: "
          f"{crossover_formula(doping):.3e} cm^-3")
print(f"crossover at 330 K, fixed cross sections: "
      f"{crossover_formula(p0, 330.0):.3e} cm^-3")
for depth in (0.21, 0.25):
    moved = (GAP - depth, PAIR[1], PAIR[2])
    print(f"crossover with FeB at Ec-{depth:.2f} eV: "
          f"{crossover_formula(p0, pair=moved):.3e} cm^-3")
double = (IRON[0], IRON[1], 2 * IRON[2])
print(f"crossover with Fe_i sigma_p doubled: "
      f"{crossover_formula(p0, iron=double):.3e} cm^-3")
equal = [(d[0], d[1], d[2] * vn / vp) for d in (IRON, PAIR)]
print(f"crossover with vp set equal to vn: "
      f"{crossover_formula(p0, iron=equal[0], pair=equal[1]):.3e} cm^-3")
for dn in (1e13, 1e14, 1e15):
    print(f"at {dn:.0e} cm^-3: C {calibration(dn)*1e6:.3e} us cm^-3, "
          f"error amplification {amplification(dn):.2f}")
print(f"trapping at N: crossover shift {shift*100:.4f} %, "
      f"extra holes {trapped*100:.2f} % (Fe_i)")
print(f"FeB positively charged in the dark {positive*100:.1f} %")
print(f"rough intrinsic lifetime at crossover {intrinsic*1e6:.0f} us")
print(f"carrier degeneracy measure p0/Nv {p0/Nv:.1e}")
print(f"rough Fe diffusion coefficient {diffusion:.1e} cm2/s")
print(f"Coulomb capture radius {radius*1e7:.2f} nm")
print(f"rough re-pairing time {pair_time/60:.0f} min")
print("all good")
```

Printed output:

```
temperature 300 K, kT 0.02585 eV, gap 1.12 eV
hole density p0 1.0e+16, iron density N 1.0e+12 cm^-3
Fe_i: Ev+0.38 eV, sigma_n 5e-14, sigma_p 7e-17 cm2
FeB: Ec-0.23 eV, sigma_n 3e-14, sigma_p 2e-15 cm2
masses/m_e (n, p): density of states (1.09, 1.15) speed (0.28, 0.41)
Nc 2.856e+19, Nv 3.095e+19 cm^-3
thermal speeds: vn 2.034e+07, vp 1.680e+07 cm/s
dark electron density n0 1.35e+04 cm^-3
Fe_i: n1 1.06e+07, p1 1.279e+13 cm^-3
FeB: n1 3.907e+15, p1 3.46e+04 cm^-3
Fe_i: tau_n 0.984, tau_p 850.1 us
FeB: tau_n 1.639, tau_p 29.75 us
FeB lifetime limits: low injection 13.265, high 31.4 us
Fe_i lifetime limits: low injection 0.985, high 851.1 us
excess density (cm^-3), lifetime before (FeB), after (Fe_i) (us)
  1.000e+12    13.267     1.070
  1.000e+13    13.283     1.834
  3.000e+13    13.319     3.527
  1.000e+14    13.444     9.402
  1.498e+14    13.532    13.532
  3.000e+14    13.793    25.745
  1.000e+15    14.913    78.266
  1.000e+16    22.329   426.030
crossover, formula 1.4981e+14 cm^-3
crossover, rate equations, dilute 1.4981e+14 cm^-3
lifetime at crossover 13.53 us
part from electron emission of FeB 1.418e+14 cm^-3
part proportional to doping 7.999e+12 cm^-3
part from hole emission of Fe_i -1.53e+10 cm^-3
leading estimate (sigma_p ratio)*n1 1.368e+14 cm^-3
crossover at p0 1e+15: 1.426e+14 cm^-3
crossover at p0 1e+17: 2.218e+14 cm^-3
crossover at 330 K, fixed cross sections: 3.753e+14 cm^-3
crossover with FeB at Ec-0.21 eV: 3.154e+14 cm^-3
crossover with FeB at Ec-0.25 eV: 7.341e+13 cm^-3
crossover with Fe_i sigma_p doubled: 3.112e+14 cm^-3
crossover with vp set equal to vn: 1.515e+14 cm^-3
at 1e+13 cm^-3: C 2.128e+12 us cm^-3, error amplification 1.17
at 1e+14 cm^-3: C 3.126e+13 us cm^-3, error amplification 4.06
at 1e+15 cm^-3: C -1.842e+13 us cm^-3, error amplification 1.26
trapping at N: crossover shift 0.0091 %, extra holes 0.62 % (Fe_i)
FeB positively charged in the dark 1.5 %
rough intrinsic lifetime at crossover 6503 us
carrier degeneracy measure p0/Nv 3.2e-04
rough Fe diffusion coefficient 8.2e-15 cm2/s
Coulomb capture radius 4.76 nm
rough re-pairing time 34 min
all good
```
